# Why the prefactor of oxide tunnelling peaks at four: verification in Python

```python
"""Tunnelling through a thick rectangular oxide barrier.

Result under test: with psi and psi'/m continuous,
    T -> P exp(-2 kappa d),
    P = 16 v1 v3 u^2 / ((v1^2 + u^2)(v3^2 + u^2)) <= 4,
with P = 4 only when v1 = v3 = u.
v1, v3 : hbar k / m in the left and right electrodes
u      : hbar kappa / m_ox in the oxide (evanescent velocity)
d      : oxide thickness; T : transmitted over incident flux
Lengths are in nm, energies in eV, masses in free-electron masses.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import digamma

# 2 m0 / hbar^2 in 1/(eV nm^2)
WAVE2 = 2 * const.m_e * const.e / const.hbar**2 * 1e-18
# hbar / m0 times 1/nm, in m/s
SPEED = const.hbar / const.m_e * 1e9


def wavenumber(mass, energy):
    return np.sqrt(WAVE2 * mass * energy)


def match_waves(k1, kappa, k3, m1, mb, m3, d, weighted=True):
    """Solve the four matching equations; return r and T."""
    w1, wb, w3 = (1/m1, 1/mb, 1/m3) if weighted else (1, 1, 1)
    decay = np.exp(-kappa * d)
    g = kappa * wb
    matrix = np.array([
        [1, -1, -decay, 0],
        [-1j*k1*w1, g, -g*decay, 0],
        [0, decay, 1, -1],
        [0, -g*decay, g, -1j*k3*w3]], dtype=complex)
    source = np.array([-1, -1j*k1*w1, 0, 0], dtype=complex)
    r, _, _, t = np.linalg.solve(matrix, source)
    return r, abs(t)**2 * (k3/m3) / (k1/m1)


def integrate_barrier(potential, energy, drop, m1, mb, m3, d):
    """T for any barrier shape, by integrating the wave equation."""
    k1 = wavenumber(m1, energy)
    k3 = wavenumber(m3, energy + drop)

    def slope(x, y):
        return [mb * y[1], WAVE2 * (potential(x) - energy) * y[0]]

    sol = solve_ivp(slope, (d, 0), [1 + 0j, 1j*k3/m3],
                    method="DOP853", rtol=1e-9, atol=1e-11,
                    max_step=d/300)
    psi, phi = sol.y[:, -1]
    incident = (psi + phi / (1j*k1/m1)) / 2
    return (k3/m3) / (k1/m1) / abs(incident)**2


def prefactor(v1, v3, u):
    return 16*v1*v3*u**2 / ((v1**2 + u**2) * (v3**2 + u**2))


# ---- exact transmission and flux conservation, random cases
rng = np.random.default_rng(4)
worst_exact = worst_flux = 0.0
for _ in range(200):
    k1, kb, k3, m1, mb, m3 = rng.uniform(0.3, 3, 6)
    d = rng.uniform(0.1, 2)
    r, T = match_waves(k1, kb, k3, m1, mb, m3, d)
    v1, u, v3 = k1/m1, kb/mb, k3/m3
    formula = 4*v1*v3 / ((v1 + v3)**2 + (u*u + v1*v1)
                         * (u*u + v3*v3) * np.sinh(kb*d)**2 / u**2)
    worst_exact = max(worst_exact, abs(T/formula - 1))
    worst_flux = max(worst_flux, abs(abs(r)**2 + T - 1))
assert worst_exact < 1e-8 and worst_flux < 1e-10

# plain derivative matching breaks flux conservation if electrode
# masses differ
r, T = match_waves(1.0, 1.2, 1.5, 0.3, 0.5, 1.0, 0.5, False)
plain_flux = abs(r)**2 + T
assert abs(plain_flux - 1) > 0.05

# ---- finite-thickness correction for equal electrodes
for k in (0.3, 1.0, 4.0):
    for d in (0.5, 1.5, 3.0):
        T = match_waves(k, 1.3, k, 0.8, 0.5, 0.8, d)[1]
        P = prefactor(k/0.8, k/0.8, 1.3/0.5)
        eps = np.exp(-2*1.3*d)
        assert abs(T*(1 + (P-2)*eps + eps**2)/(P*eps) - 1) < 1e-8

# ---- worked example: rough typical values for Si/SiO2/Si
V, E, d = 3.1, 0.1, 2.0
m_si, m_ox, m_trans = 0.92, 0.5, 0.19
k = wavenumber(m_si, E)
kappa = wavenumber(m_ox, V - E)
v, u = k/m_si, kappa/m_ox
P = prefactor(v, v, u)
decay2 = np.exp(-2*kappa*d)
T0 = match_waves(k, kappa, k, m_si, m_ox, m_si, d)[1]
assert abs(T0/(P*decay2) - 1) < 1e-7
T_ode = integrate_barrier(lambda x: V, E, 0, m_si, m_ox, m_si, d)
assert abs(T_ode/T0 - 1) < 1e-5
# the integrator also has to handle unequal electrodes
T_uneq = integrate_barrier(lambda x: V, E, 1.0, 0.3, m_ox, 1.0, d)
T_ref = match_waves(wavenumber(0.3, E), kappa,
                    wavenumber(1.0, E + 1), 0.3, m_ox, 1.0, d)[1]
assert abs(T_uneq/T_ref - 1) < 1e-5


# ---- search for the largest prefactor, both electrodes free
def minus_measured(log_ratios):
    a, b = np.exp(log_ratios)
    T = match_waves(a*u*m_si, kappa, b*u*m_si,
                    m_si, m_ox, m_si, d)[1]
    return -T / decay2


best = minimize(minus_measured, [-1.0, 0.7], method="Nelder-Mead",
                options={"xatol": 1e-7, "fatol": 1e-11})
best_ratios = np.exp(best.x)
assert abs(-best.fun - 4) < 1e-6
assert np.all(abs(best_ratios - 1) < 1e-4)

# reflection phase at equal velocities, and its link to P
r_peak = match_waves(u*m_si, kappa, u*m_si, m_si, m_ox, m_si, d)[0]
phase_peak = np.degrees(np.angle(r_peak))
assert abs(phase_peak + 90) < 1e-3
r_work = match_waves(k, kappa, k, m_si, m_ox, m_si, d)[0]
phase_work = np.degrees(np.angle(r_work))
assert abs(4*np.sin(np.angle(r_work))**2/(T0/decay2) - 1) < 1e-6


# ---- peak of the prefactor against energy
def transmission(energy, weighted=True):
    ke = wavenumber(m_si, energy)
    kb = wavenumber(m_ox, V - energy)
    T = match_waves(ke, kb, ke, m_si, m_ox, m_si, d, weighted)[1]
    return T, T*np.exp(2*kb*d)


def peak_energy(weighted):
    found = minimize_scalar(lambda e: -transmission(e, weighted)[1],
                            bounds=(0.1, 2.9), method="bounded",
                            options={"xatol": 1e-7})
    return found.x, -found.fun


E_peak, P_peak = peak_energy(True)
E_plain, P_plain = peak_energy(False)
assert abs(E_peak - V*m_si/(m_si + m_ox)) < 1e-3
assert abs(E_plain - V*m_ox/(m_si + m_ox)) < 1e-3
assert abs(P_peak - 4) < 1e-4 and abs(P_plain - 4) < 1e-4
T_at_peak = transmission(E_peak)[0]
T_above = transmission(E_peak + 0.3)[0]
assert T_above > T_at_peak  # T itself has no maximum there

# ---- sizes of neglected effects, as ratios to T0
volts, breakdown = 1.0, 10.0
field = volts/d*10  # V/nm to MV/cm
ratio_bias = integrate_barrier(lambda x: V - volts*x/d, E, volts,
                               m_si, m_ox, m_si, d)/T0

eps_opt = 2.1
image_scale = const.e/(16*np.pi*const.epsilon_0*eps_opt)*1e9


def image_energy(x):
    s = min(max(x/d, 1e-7), 1 - 1e-7)
    return image_scale/d*(digamma(s) + digamma(1-s)
                          + 2*np.euler_gamma)


# direct sum over image charges between two metal planes
n = np.arange(200000)
x = 0.3*d
image_sum = 2*image_scale*np.sum(
    -1/(2*x + 2*n*d) - 1/(2*(d-x) + 2*n*d) + 2/(2*(n+1)*d))
assert abs(image_sum/image_energy(x) - 1) < 1e-4
# The image potential diverges at both interfaces and is cut off at
# the silicon band edge. The ratio depends strongly on this choice:
# a cutoff 1 eV higher gives about 39, one 1 eV lower about 163.
ratio_image = integrate_barrier(
    lambda x: max(V + image_energy(x), 0.0), E, 0,
    m_si, m_ox, m_si, d)/T0

gap = 9.0
m_two = m_ox*(1 - (V - E)/gap)
ratio_two = match_waves(k, wavenumber(m_two, V - E), k,
                        m_si, m_two, m_si, d)[1]/T0
ratio_thin = match_waves(k, kappa, k, m_si, m_ox, m_si,
                         d - 0.1)[1]/T0
kT = const.k*300/const.e
ratio_heat = transmission(E + kT)[0]/T0

# half of the energy in lateral motion, lateral wavevector kept
k_half = wavenumber(m_si, E/2)
kappa_lat = np.hypot(kappa, wavenumber(m_trans, E/2))
ratio_lateral = match_waves(k_half, kappa_lat, k_half,
                            m_si, m_ox, m_si, d)[1]/T0

# fourfold valleys: light normal mass, large in-plane wavevector
# Keeping k_par puts about 7.4 eV into lateral motion in the oxide,
# far beyond where a parabolic band holds, so that ratio is formal.
k_light = wavenumber(m_trans, E)
ratio_four_free = match_waves(k_light, kappa, k_light,
                              m_trans, m_ox, m_trans, d)[1]/T0
k_valley = 0.85*2*np.pi/0.543
ratio_four_kept = match_waves(k_light, np.hypot(kappa, k_valley),
                              k_light, m_trans, m_ox, m_trans,
                              d)[1]/T0

m_dos = (m_si*m_trans**2)**(1/3)
density = 6*wavenumber(m_dos, E)**3/(3*np.pi**2)*1e21
# Trial value: along the normal the silicon band is much closer to
# parabolic at these energies. The velocity set equal to u below is
# hbar k / m(E), with m(E) = m_si (1 + alpha E), which is not the
# group velocity.
alpha = 0.5
E_nonpar = brentq(lambda e: e/(m_si*(1 + alpha*e))
                  - (V - e)/m_ox, 0.1, 3.0)

# ---- output
print(f"barrier height V (rough): {V:.1f} eV")
print(f"electron energy E: {E:.1f} eV")
print(f"oxide thickness d: {d:.1f} nm")
print(f"silicon normal mass (rough): {m_si:.2f} m0")
print(f"silicon transverse mass (rough): {m_trans:.2f} m0")
print(f"oxide mass (rough): {m_ox:.2f} m0")
print(f"k in silicon: {k:.3f} 1/nm")
print(f"kappa in oxide: {kappa:.3f} 1/nm")
print(f"propagating velocity v: {v*SPEED:.3e} m/s")
print(f"evanescent velocity u: {u*SPEED:.3e} m/s")
print(f"ratio v/u: {v/u:.4f}")
print(f"2 kappa d: {2*kappa*d:.3f}")
print(f"exp(-2 kappa d): {decay2:.3e}")
print(f"prefactor P: {P:.4f}")
print(f"T from matching equations: {T0:.3e}")
print(f"T from wave-equation integration: {T_ode:.3e}")
print(f"overestimate if P is set to 1: {1/P:.2f} times")
print(f"overestimate if P is set to 4: {4/P:.2f} times")
for ratio in (0.1, 0.5, 1.0, 2.0, 10.0):
    value = -minus_measured(np.log([ratio, ratio]))
    print(f"measured prefactor at v/u = {ratio:.1f}: {value:.4f}")
print(f"largest prefactor found: {-best.fun:.6f}")
print(f"v1/u, v3/u there: {best_ratios[0]:.4f}, "
      f"{best_ratios[1]:.4f}")
print(f"reflection phase at v = u: {phase_peak:.2f} deg")
print(f"reflection phase in example: {phase_work:.2f} deg")
print(f"peak energy, mass-weighted: {E_peak:.3f} eV")
print(f"peak energy, plain matching: {E_plain:.3f} eV")
print(f"peak height, plain matching: {P_plain:.4f}")
print(f"T at mass-weighted peak energy: {T_at_peak:.3e}")
print(f"T at 0.3 eV above it: {T_above:.3e}")
print(f"R+T, plain matching, unequal masses: {plain_flux:.3f}")
print(f"oxide voltage for sizing: {volts:.1f} V")
print(f"oxide field at that voltage: {field:.1f} MV/cm")
print(f"breakdown field (rough): {breakdown:.0f} MV/cm")
print(f"T ratio, oxide voltage on: {ratio_bias:.2f}")
print(f"optical permittivity (rough): {eps_opt:.1f}")
print(f"image energy at mid-oxide: {image_energy(d/2):.3f} eV")
print(f"T ratio, image forces cut at Si edge: {ratio_image:.2f}")
print(f"oxide gap (rough): {gap:.1f} eV")
print(f"T ratio, two-band oxide: {ratio_two:.1f}")
print(f"T ratio, oxide 0.1 nm thinner: {ratio_thin:.2f}")
print(f"thermal energy at 300 K: {kT:.4f} eV")
print(f"T ratio, energy raised by kT: {ratio_heat:.3f}")
print(f"T ratio, half of E lateral: {ratio_lateral:.3f}")
print(f"T ratio, fourfold, k_par lost: {ratio_four_free:.2f}")
print(f"fourfold valley k_par (rough): {k_valley:.2f} 1/nm")
print(f"T ratio, fourfold, k_par kept: {ratio_four_kept:.1e}")
print(f"density for Fermi energy E at 0 K: {density:.2e} cm^-3")
print(f"trial nonparabolicity: {alpha:.1f} 1/eV")
print(f"alpha times peak energy: {alpha*E_peak:.2f}")
print(f"peak energy, trial nonparabolicity: {E_nonpar:.3f} eV")
print("done: every assertion held")
```

Running it gives:

```
barrier height V (rough): 3.1 eV
electron energy E: 0.1 eV
oxide thickness d: 2.0 nm
silicon normal mass (rough): 0.92 m0
silicon transverse mass (rough): 0.19 m0
oxide mass (rough): 0.50 m0
k in silicon: 1.554 1/nm
kappa in oxide: 6.275 1/nm
propagating velocity v: 1.955e+05 m/s
evanescent velocity u: 1.453e+06 m/s
ratio v/u: 0.1346
2 kappa d: 25.098
exp(-2 kappa d): 1.259e-11
prefactor P: 0.2796
T from matching equations: 3.520e-12
T from wave-equation integration: 3.520e-12
overestimate if P is set to 1: 3.58 times
overestimate if P is set to 4: 14.30 times
measured prefactor at v/u = 0.1: 0.1568
measured prefactor at v/u = 0.5: 2.5600
measured prefactor at v/u = 1.0: 4.0000
measured prefactor at v/u = 2.0: 2.5600
measured prefactor at v/u = 10.0: 0.1568
largest prefactor found: 4.000000
v1/u, v3/u there: 1.0000, 1.0000
reflection phase at v = u: -90.00 deg
reflection phase in example: -164.67 deg
peak energy, mass-weighted: 2.008 eV
peak energy, plain matching: 1.092 eV
peak height, plain matching: 4.0000
T at mass-weighted peak energy: 1.064e-06
T at 0.3 eV above it: 9.556e-06
R+T, plain matching, unequal masses: 0.522
oxide voltage for sizing: 1.0 V
oxide field at that voltage: 5.0 MV/cm
breakdown field (rough): 10 MV/cm
T ratio, oxide voltage on: 29.45
optical permittivity (rough): 2.1
image energy at mid-oxide: -0.238 eV
T ratio, image forces cut at Si edge: 83.49
oxide gap (rough): 9.0 eV
T ratio, two-band oxide: 67.5
T ratio, oxide 0.1 nm thinner: 3.51
thermal energy at 300 K: 0.0259 eV
T ratio, energy raised by kT: 1.401
T ratio, half of E lateral: 0.467
T ratio, fourfold, k_par lost: 4.24
fourfold valley k_par (rough): 9.84 1/nm
T ratio, fourfold, k_par kept: 5.9e-10
density for Fermi energy E at 0 K: 1.57e+20 cm^-3
trial nonparabolicity: 0.5 1/eV
alpha times peak energy: 1.00
peak energy, trial nonparabolicity: 2.497 eV
done: every assertion held
```
